Why Closed-Shell Spin Hamiltonians Contain Only Even Total Orders

**The terms that are missing**

The NMR spectrum of a closed-shell molecule in a static field B is described by nuclear spins I_K that couple to the field, to each other and, for I ≥ 1, to electric field gradients:

H_spin = −Σ_K γ_K B·(1 − σ_K)·I_K + Σ_{K<L} I_K·C_KL·I_L + Σ_K I_K·Q_K·I_K + …

Here ħ = 1, γ_K is the gyromagnetic ratio, σ_K the shielding tensor, C_KL the complete coupling tensor of two spins and Q_K the quadrupole coupling. Each displayed term contains two factors from the set {B, I_K}. No term is linear in I_K at zero field, and no term has the form I₁I₂B or I₁I₂I₃. Low molecular symmetry does not bring them in, because the reason for their absence is time reversal, which is independent of molecular shape.

For a fixed nuclear framework the rule holds under two conditions. At zero field and without nuclear moments, the electronic Hamiltonian must be invariant under time reversal, and its ground state must be non-degenerate. An ordinary closed-shell molecule satisfies both. Spin-orbit coupling and static electric fields are allowed. In a rotating molecule the rotational angular momentum J is a further quantity that is odd under time reversal, so a spin-rotation term coupling I_K to J is allowed even at zero field; that case is not treated here.

**What time reversal does to the Hamiltonian**

First treat the nuclear moments m_K as classical vectors and clamp the nuclei. In Hartree atomic units the electron has charge −1, and magnetic fields enter through

π = p + A(r),  A(r) = ½ B×r + α² Σ_K m_K×(r − R_K)/|r − R_K|³,

where α is the fine-structure constant. The electron spin s couples to ∇×A. Both A and ∇×A are linear in the set x = (B, m₁, m₂, …).

The time-reversal operator Θ leaves r unchanged and reverses p and s. It is antiunitary: it complex-conjugates numbers, and ⟨Θa|Θb⟩ = ⟨a|b⟩*. The magnetic parts of H transform as follows:

Θ(p + A)²Θ⁻¹ = (−p + A)² = (p − A)²
Θ s·(∇×A) Θ⁻¹ = −s·(∇×A)
Θ s·(∇V×(p + A)) Θ⁻¹ = −s·(∇V×(−p + A)) = s·(∇V×(p − A))

The last line is the spin-orbit form for an electrostatic potential V. In every case the result is the original term with A replaced by −A. Therefore

Θ H(x) Θ⁻¹ = H(−x).  (1)

If H(x)Ψ = EΨ, then H(−x)ΘΨ = EΘΨ, because E is real. The spectra at x and −x coincide. The ground level is isolated at x = 0, so it can be followed uniquely in both directions until it meets another level. Hence

E(x) = E(−x).  (2)

Scale all fields and moments together, x → λx, and expand E(λx) = Σₙ λⁿEₙ(x). Equation (2) gives Eₙ = (−1)ⁿEₙ, so every odd Eₙ vanishes. Since Eₙ(x) is a polynomial that vanishes for all x, each of its coefficients vanishes, including those of mixed terms such as B m₁m₂.

This assumes that the expansion coefficients exist. For point dipoles the self-term in m_K² diverges, because A² grows as 1/r⁴ near the nucleus. Mixed terms that contain m_K², such as B²m_K², can diverge for the same reason. Such terms need a nuclear magnetization of finite extent.

**How the cancellation works in the perturbation series**

Equation (2) does not show which contributions vanish individually and which cancel in pairs. The distinction matters when one response term is computed at a time, and again when the moments become operators.

Write H = H₀ + λH₁ + λ²H₂ + …. Equation (1) requires

Θ Hₖ Θ⁻¹ = (−1)ᵏ Hₖ.  (3)

Because the ground state |0⟩ is non-degenerate, Θ|0⟩ = e^{iχ}|0⟩ for some real phase χ. The state e^{iχ/2}|0⟩ is then unchanged by Θ, since Θ turns its prefactor into e^{−iχ/2}. Use this phase, so that Θ|0⟩ = |0⟩.

Let ψ₀ = |0⟩ and choose every correction ψₙ with n ≥ 1 orthogonal to |0⟩. Collecting the terms in λⁿ of the Schrödinger equation gives

(E₀ − H₀)ψₙ = Σₖ₌₁ⁿ (Hₖ − Eₖ)ψₙ₋ₖ.

Projection on ⟨0| makes the left side zero and gives the energy. Applying R = Q/(E₀ − H₀), with Q = 1 − |0⟩⟨0|, gives the state:

Eₙ = Σₖ₌₁ⁿ ⟨0|Hₖ|ψₙ₋ₖ⟩  (4)
ψₙ = R Σₖ₌₁ⁿ (Hₖ − Eₖ)ψₙ₋ₖ  (5)

Suppose that Θψⱼ = (−1)ʲψⱼ for all j < n and that the odd energies below order n vanish. Both hold at the start, n = 1. Antiunitarity and equation (3) give, for each term of (4),

⟨0|Hₖ|ψₙ₋ₖ⟩* = ⟨Θ0|ΘHₖψₙ₋ₖ⟩ = (−1)ᵏ(−1)ⁿ⁻ᵏ⟨0|Hₖ|ψₙ₋ₖ⟩ = (−1)ⁿ⟨0|Hₖ|ψₙ₋ₖ⟩.

For odd n each term is imaginary. Their sum Eₙ is real, because H(λ) is Hermitian for real λ, so Eₙ = 0. Now apply Θ to equation (5). R is invariant, and Eₖ = (−1)ᵏEₖ because the odd ones vanish, so every term acquires (−1)ᵏ(−1)ⁿ⁻ᵏ = (−1)ⁿ. Thus Θψₙ = (−1)ⁿψₙ, which completes the induction.

At third order, with E₁ = 0, equations (4) and (5) give

E₃ = ⟨H₃⟩ + ⟨H₁RH₂⟩ + ⟨H₂RH₁⟩ + ⟨H₁RH₁RH₁⟩.

The first and last terms are expectation values of Hermitian operators, hence real. They are also imaginary by the argument above, so each vanishes. The two middle terms are complex conjugates of each other and imaginary; they need not vanish, but they cancel.

With three different perturbations, the product ⟨V₁RV_bRV₂⟩ likewise cancels against its reverse, ⟨V₂RV_bRV₁⟩. A nonzero value of one ordering is therefore no evidence for a term b m₁m₂.

**Quantum spins: count tensor rank**

Nuclear spins are operators, and their products can be rewritten with commutators. For example, I_xI_y − I_yI_x = iI_z looks quadratic on the left and linear on the right. "Order in spin" needs a definition that does not depend on such rewriting.

Let H(B) now act on electrons and nuclear spins together, with m_K = γ_K I_K, and let Θ also reverse I_K. Reversing the operators I_K is already part of Θ, so the field is the parameter that remains to be reversed:

Θ H(B) Θ⁻¹ = H(−B).

Let P project on the electronic ground state |0⟩ times all nuclear spin states. Let 𝒫(B) project on the exact eigenstates that grow out of this space, assumed to stay separated from the rest. The canonical effective Hamiltonian is

H_eff = S^(−1/2) P𝒫H𝒫P S^(−1/2),  S = P𝒫P,

with the inverse root taken inside the space of P. It has the exact energies of the selected states. P is invariant under Θ, while 𝒫(B) and H(B) go into 𝒫(−B) and H(−B). Hence

Θ H_eff(B) Θ⁻¹ = H_eff(−B).  (6)

Expand H_eff(B) = Σ_τ c_τ(B)T_τ, where T_τ is a product of Hermitian spin tensors, one for each nucleus. A tensor of rank k is a symmetrized polynomial of degree k in the components of I, with real coefficients and traces removed. Examples are I_z for k = 1 and 3I_z² − I(I+1) for k = 2. Removing traces lowers the degree in steps of two, so Θ multiplies the tensor by (−1)ᵏ. H_eff is Hermitian, so each c_τ is real. Equation (6) then gives

c_τ(−B) = (−1)^(Σk_K) c_τ(B).

A term with n powers of B survives only if

n + Σ_K k_K is even.  (7)

Some consequences are:

- Allowed: I_K B (Zeeman coupling and shielding), I_K I_L, rank 2 on one nucleus, I_K B³, I_K I_L B² and I₁I₂I₃B.
- Forbidden: I_K alone, I_K I_L B and I₁I₂I₃.

**An odd number of hyperfine interactions can survive**

Rule (7) does not require an even number of hyperfine interactions. Write the part of the hyperfine coupling linear in spin as Σ V_{Ka}I_{Ka}, where V_{Ka} is electronic and a labels a Cartesian component. One third-order contribution contains

⟨V_{1a}RV_{1b}RV_{2c}⟩ = i w_abc,

with w_abc real, multiplied by I_{1a}I_{1b}I_{2c}. Its reverse has the coefficient −i w_abc and the spin product I_{2c}I_{1b}I_{1a}. Spins of different nuclei commute, so the sum is

i w_abc (I_{1a}I_{1b} − I_{1b}I_{1a})I_{2c}
= i w_abc (i Σ_d ε_abd I_{1d})I_{2c}
= −w_abc Σ_d ε_abd I_{1d}I_{2c}.

For classical moments the bracket is zero. For quantum spins there remains a correction to the bilinear coupling of spins 1 and 2. It is cubic in the hyperfine strength but has ranks (1,1), so it obeys rule (7).

**How large: a three-site model**

Two electrons on an asymmetric three-site ring provide a case that can be diagonalized. The Hamiltonian is

H = H_site + H_U + e^{iφ}F + e^{−iφ}F† + H_s.

H_site contains the site energies and H_U the on-site repulsion. F moves an electron around the ring with complex, spin-dependent amplitudes. The phase φ is linear in the field amplitude b and the moment amplitudes m₁ and m₂, and H_s couples the same three to the electron spins. F is invariant under Θ, so Θ exchanges e^{iφ} and e^{−iφ}, as equation (1) requires. Energies are in units of a reference hopping t, and the amplitudes are dimensionless. The parameter values are in the numerical check.

The ground state is separated from the next level by 1.987 t. At b = 0.2, m₁ = 0.3 and m₂ = 0.25 the energies are

E(b, m₁, m₂) = −3.328297 t
E(−b, −m₁, −m₂) = −3.328297 t
E(−b, m₁, m₂) = −3.348974 t

Reversing everything leaves the energy unchanged; reversing the field alone does not. The last difference measures the shielding-like terms. The coefficients of b m₁ and b m₂ are 0.13507 t and 0.04578 t, so second order predicts

E(b, m₁, m₂) − E(−b, m₁, m₂) ≈ 2 × 0.2 × (0.3 × 0.13507 + 0.25 × 0.04578) t = 0.02079 t.

The exact difference is 0.02068 t, so the second-order estimate is about 0.5% too large relative to it. With third order absent, the discrepancy begins at fourth order.

Among the Taylor coefficients obtained from the exact eigenvalues, the largest is 0.135 t at second order and 0.0071 t at fourth. At first, third and fifth order none exceeds 4×10⁻¹² t, which is numerical noise. The individual products are far larger: ⟨V₁RV_bRV₂⟩ = 0.00362i t, and its reverse is −0.00362i t.

With quantum spins I₁ = 1 and I₂ = 1/2 and the hyperfine coupling scaled by 0.5, the zero-field H_eff has a part of ranks (1,1) with Frobenius norm 0.0238 t and a part of ranks (2,0) with norm 0.0214 t. The parts of odd total rank amount to 8×10⁻¹⁵ t.

The part that changes sign with the hyperfine coupling shows the commutator effect. At scale 0.1 its (1,1) norm is 1.35×10⁻⁵ t. Doubling the scale from 0.05 to 0.1 multiplies this norm by 8.00 = 2³, as a cubic term requires. For comparison, the full (1,1) norm at scale 0.1 is 9.1×10⁻⁴ t, so the cubic part is about 1.5% of it. Being cubic over quadratic at leading order, this fraction grows roughly in proportion to the scale.

In molecules the expansion parameters are much smaller. In a field of 20 T the electronic Zeeman energy is roughly 10⁻³ eV, against excitation energies of several eV. Two extra powers of B then cost a factor of roughly 10⁻⁷, apart from numerical factors that depend on the molecule. One extra contact interaction of the size found in a hydrogen atom, several 10⁻⁶ eV, costs roughly 10⁻⁶ by the same energy ratio. This second figure does not fix the size of the commutator term: its extra interaction acts on a nucleus already involved, and two contact operators at the same point make the sum over excited states depend on the finite size of the nucleus. In a hydrogen atom with the non-relativistic contact term alone, the ratio of second to first order varies roughly inversely with the radius over which the contact term is spread, as long as that radius is far below the Bohr radius. The estimates suggest that terms beyond bilinear order are small when the excitation energies are of this size. The absence of odd terms is a separate matter of symmetry, not of size.

**When the rule fails**

If H₀ itself breaks time reversal, equation (1) no longer holds. A built-in hopping phase of 0.2 rad in the model gives first-order coefficients up to 0.168 t and third-order coefficients up to 0.0058 t.

If the ground state is degenerate, equation (2) need not hold for a single branch. One electron on the same ring has a Kramers doublet whose branches have slopes dE/db = ±0.594 t. Time reversal exchanges them, E₊(b) = E₋(−b), so the spectrum as a whole is still even in b. An effective electron spin S describes the doublet, and the argument behind equation (6) applies again if S is counted as another odd quantity. The term S·g·B is then allowed.

A nearly degenerate ground state is a milder case. The symmetry remains, but where the fields or hyperfine couplings mix the close levels, the low-order series is reliable only while that mixing interaction is small compared with the gap.

**What to do in practice**

- In a fit, leave out static terms of odd total order. The field dependence of the bilinear coupling I_K I_L starts at B². If data seem to demand a bilinear coupling that is linear in B, question the closed-shell assumption or the rest of the model first. Observed line spacings are not the same thing as this coupling. Rule (7) allows I₁I₂I₃B and, when one nucleus has I ≥ 1, a term of ranks (2,1) times B. Next to a quadrupolar nucleus, as for ¹³C bonded to ¹⁴N in a solid, the bilinear Hamiltonian alone gives spacings with a part that varies as 1/B.
- In a calculation with classical moments, compare E(B, m) with E(−B, −m). A difference above the convergence error signals an error that breaks time reversal (for example a field or moment left unreversed in one term), a state that breaks time reversal or a jump to another state. Agreement does not confirm the signs of individual terms: a wrong sign on the orbital, spin Zeeman, contact or A² term can change the energy but preserves equation (1), so this comparison cannot detect it.
- Use the symmetry to save work. For one component of B and one of m, the central difference for the mixed derivative is

[E(B,m) − E(B,−m) − E(−B,m) + E(−B,−m)]/(4Bm).

Equation (2) makes the first and last energies equal, and also the middle two. The expression becomes

[E(B,m) − E(−B,m)]/(2Bm),

which needs two energies instead of four.
- With spin operators, reduce all products to symmetrized tensors before applying rule (7). Counting hyperfine interactions instead would discard allowed corrections.

Table of computed values

```
MODEL (energies in t, amplitudes dimensionless)
dimension of two-electron matrix: 15
largest imaginary part in H0: 0.3738 t
ground energy E0: -3.346400 t
gap to first excited state: 1.987337 t
test amplitudes b, m1, m2: 0.2, 0.3, 0.25
error of Theta H(b,m) Theta^-1 = H(-b,-m): 8.9e-16 t
E(b,m1,m2): -3.32829711 t
E(-b,-m1,-m2): -3.32829711 t
E(-b,m1,m2), only field reversed: -3.34897424 t
LARGEST TAYLOR COEFFICIENT AT EACH TOTAL ORDER
order 1: 2.317e-15 t; with built-in phase 0.2 rad: 1.683e-01 t
order 2: 1.351e-01 t; with built-in phase 0.2 rad: 1.311e-01 t
order 3: 7.672e-14 t; with built-in phase 0.2 rad: 5.777e-03 t
order 4: 7.144e-03 t; with built-in phase 0.2 rad: 8.254e-03 t
order 5: 3.856e-12 t; with built-in phase 0.2 rad: 2.288e-03 t
coefficient of b^2: 0.10016994 t
coefficient of b m1: 0.13506822 t
coefficient of b m2: 0.04577553 t
coefficient of m1 m2: 0.04519939 t
coefficient of b^3 m1: -0.00305861 t
coefficient of b^2 m1 m2: -0.00301704 t
magnitude of coefficient of b m1 m2: 4.7e-14 t
PERTURBATION SERIES ALONG b = m1 = m2 = lambda
magnitude of E1: 4.0e-17 t
E2: 0.32707365 t
magnitude of E3: 1.8e-17 t
E4: -0.03022286 t
magnitude of E5: 1.4e-17 t
Im <V1 R Vb R V2>: 3.6170e-03 t
Im <V2 R Vb R V1>, reversed: -3.6170e-03 t
Im <H1 R H2>: -1.2122e-03 t
m1 m2 coefficient, response part: 0.00884744 t
m1 m2 coefficient, direct part: 0.03635195 t
QUANTUM SPINS I1=1, I2=1/2 (norms of parts of H_eff)
hyperfine scale: 0.5; field amplitude: 0.2
zero field, ranks (1,1): 2.3762e-02 t
zero field, ranks (2,0): 2.1380e-02 t
zero field, all odd total ranks: 8.2e-15 t
field-odd part, ranks (1,0): 3.5642e-02 t
field-odd part, ranks (0,1): 1.0410e-02 t
field-odd part, all even total ranks: 5.9e-15 t
hyperfine-odd part at scale 0.1, ranks (1,1): 1.3460e-05 t
same part, all odd total ranks: 4.1e-15 t
ratio of (1,1) norms at scales 0.1 and 0.05: 8.0006
KRAMERS CONTROL (one electron)
branch slopes dE/db: -0.594019, 0.594019 t
half splitting divided by b at b=0.01: 0.594019 t
```
